# DKH 1s Energies of Orders One to Four for Z = 80: a program that tests the result

```python
"""DKH energies of the 1s state of a hydrogen-like ion, Z = 80, point nucleus.

Result under test: the Douglas-Kroll-Hess energies of orders 1, 2, 3, 4 lie
alternately below and above the Dirac energy, with shrinking deviation.
Symbols (atomic units inside the program, rest energy subtracted):
  c        speed of light          p        momentum eigenvalues in the basis
  v_large  potential between s functions chi
  v_small  potential between the balanced functions sigma.p chi / p
  even[k]  block-diagonal term of order k in the potential
  w1, w2   antihermitian generators that remove odd terms of order 1 and 2
"""
import math
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants
from scipy.integrate import quad

mp.mp.dps = 40
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
c = 1.0 / constants.fine_structure
Z = 80


def gaussian_integrals(a, b, charge):
    """Overlap, p^2, V and pVp for two normalized s Gaussians."""
    s = a + b
    norm = (4 * a * b / mp.pi**2) ** mp.mpf("0.75")
    overlap = norm * (mp.pi / s) ** mp.mpf("1.5")
    p_squared = norm * 6 * a * b * mp.pi ** mp.mpf("1.5") / s ** mp.mpf("2.5")
    potential = -norm * 2 * mp.pi * charge / s
    pvp = -norm * 8 * mp.pi * charge * a * b / s**2
    return overlap, p_squared, potential, pvp


def momentum_basis(exponents, charge):
    """Orthonormal eigenbasis of p^2, found in extended precision."""
    n = len(exponents)
    S, P, V, W = [mp.matrix(n, n) for _ in range(4)]
    for i in range(n):
        for j in range(i + 1):
            values = gaussian_integrals(exponents[i], exponents[j], charge)
            for matrix, value in zip((S, P, V, W), values):
                matrix[i, j] = value
                matrix[j, i] = value
    inverse_l = mp.cholesky(S) ** -1
    orth = inverse_l * P * inverse_l.T
    orth = (orth + orth.T) / 2
    p2, vectors = mp.eigsy(orth)
    C = inverse_l.T * vectors
    v_large = np.array((C.T * V * C).tolist(), dtype=float)
    pvp = np.array((C.T * W * C).tolist(), dtype=float)
    p = np.array([float(mp.sqrt(p2[i])) for i in range(n)])
    v_small = pvp / np.outer(p, p)
    return p, (v_large + v_large.T) / 2, (v_small + v_small.T) / 2


def dirac_matrix(p, v_large, v_small):
    cp = np.diag(c * p)
    return np.block([[v_large, cp], [cp, v_small - 2 * c**2 * np.eye(len(p))]])


def free_particle_step(p, v_large, v_small):
    """Return E_p, A, R, free term, even first order, odd first order."""
    energy = np.sqrt((c * p) ** 2 + c**4)
    A = np.sqrt((energy + c**2) / (2 * energy))
    R = c * p / (energy + c**2)
    AA, RR = np.outer(A, A), np.outer(R, R)
    upper = AA * (v_large + RR * v_small)
    lower = AA * (v_small + RR * v_large)
    odd = AA * (R[:, None] * v_small - v_large * R[None, :])
    zero = np.zeros_like(odd)
    free = np.diag(np.concatenate([(c * p) ** 2 / (energy + c**2),
                                   -energy - c**2]))
    even1 = np.block([[upper, zero], [zero, lower]])
    odd1 = np.block([[zero, odd], [odd.T, zero]])
    return energy, A, R, free, even1, odd1


def generator(odd_term, energy):
    n = len(energy)
    w = odd_term[:n, n:] / (energy[:, None] + energy[None, :])
    zero = np.zeros_like(w)
    return np.block([[zero, w], [-w.T, zero]])


def comm(a, b):
    return a @ b - b @ a


def dkh_terms(p, v_large, v_small):
    """Closed commutator expressions for the even terms of orders 0 to 4."""
    energy, _, _, free, even1, odd1 = free_particle_step(p, v_large, v_small)
    w1 = generator(odd1, energy)
    odd2 = comm(w1, even1)
    w2 = generator(odd2, energy)
    even2 = comm(w1, odd1) / 2
    even3 = comm(w1, comm(w1, even1)) / 2
    even4 = comm(w1, comm(w1, comm(w1, odd1))) / 8 + comm(w2, odd2) / 2
    n = len(p)
    terms = [m[:n, :n] for m in (free, even1, even2, even3, even4)]
    return terms, w1[:n, n:], w2[:n, n:]


def dkh_series(p, v_large, v_small, coefficients, top=6):
    """Multiply out the unitary transformations as power series in V."""
    energy, _, _, free, even1, odd1 = free_particle_step(p, v_large, v_small)
    n = len(p)
    H = [free, even1 + odd1] + [np.zeros_like(free) for _ in range(top - 1)]
    for k in range(1, top // 2 + 1):
        W = generator(H[k], energy)
        powers = [np.eye(2 * n)]
        for _ in range(top // k):
            powers.append(powers[-1] @ W)
        new = [np.zeros_like(free) for _ in range(top + 1)]
        for i in range(top + 1):
            for j in range((top - i) // k + 1):
                left = coefficients[j] * powers[j] @ H[i]
                for m in range((top - i - j * k) // k + 1):
                    factor = coefficients[m] * (-1) ** m
                    new[i + (j + m) * k] += factor * left @ powers[m]
        H = new
    return [m[:n, :n] for m in H]


def ground(matrix):
    values, vectors = np.linalg.eigh((matrix + matrix.T) / 2)
    return values[0], vectors[:, 0]


# --- closed Gaussian integrals against radial quadrature ---
a, b = 1.3, 0.4
norm = (4 * a * b / math.pi**2) ** 0.75 * 4 * math.pi
radial = [lambda r: r**2, lambda r: 4 * a * b * r**4,
          lambda r: -Z * r, lambda r: -Z * 4 * a * b * r**3]
for f, closed in zip(radial, gaussian_integrals(mp.mpf(a), mp.mpf(b), Z)):
    numeric = norm * quad(lambda r: f(r) * math.exp(-(a + b) * r * r),
                          0, np.inf, epsabs=1e-12)[0]
    assert abs(numeric - float(closed)) < 1e-8 * abs(numeric)

# --- spin-orbit part of (sigma.p)V(sigma.p): zero for s, not for p ---
xyz = sp.symbols("x y z", real=True)
r_sym = sp.sqrt(sum(q**2 for q in xyz))
pauli = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]


def sigma_p(spinor):
    result = sp.zeros(2, 1)
    for matrix, q in zip(pauli, xyz):
        result += -sp.I * matrix * spinor.diff(q)
    return result


def spin_part(function):
    spinor = sp.Matrix([function, 0])
    full = sigma_p((-1 / r_sym) * sigma_p(spinor))
    scalar = -sum(sp.diff(-sp.diff(function, q) / r_sym, q) for q in xyz)
    difference = full - sp.Matrix([scalar, 0])
    point = dict(zip(xyz, (sp.Rational(3, 10), sp.Rational(2, 5),
                           sp.Rational(1, 2))))
    return max(abs(complex(sp.N(e.subs(point), 25))) for e in difference)


gauss = sp.exp(-r_sym**2)
assert spin_part(gauss) < 1e-14
assert spin_part(xyz[0] * gauss) > 1e-2

# --- small fixed basis: free transformation and order of the error ---
small = momentum_basis([mp.mpf(1000) * 4**k for k in range(5)], Z)
energy, A, R, free, even1, odd1 = free_particle_step(*small)
U = np.block([[np.diag(A), np.diag(A * R)], [-np.diag(A * R), np.diag(A)]])
assert np.max(np.abs(U @ U.T - np.eye(len(U)))) < 1e-13
assert np.max(np.abs(U @ dirac_matrix(*small) @ U.T
                     - free - even1 - odd1)) < 1e-7
small_terms, _, _ = dkh_terms(*small)


def scaled_error(order, scale):
    p, v_large, v_small = small
    exact = np.linalg.eigvalsh(dirac_matrix(p, scale * v_large,
                                            scale * v_small))[len(p):]
    h = sum(scale**k * small_terms[k] for k in range(order + 1))
    return np.linalg.norm(np.linalg.eigvalsh((h + h.T) / 2) - exact)


slopes = [math.log2(scaled_error(n, 0.1) / scaled_error(n, 0.05))
          for n in range(1, 5)]
for n, slope in enumerate(slopes, 1):
    # finite scale leaves a correction; the nearest integer is what counts
    assert abs(slope - (n + 1)) < 0.5, (n, slope)

# --- the ion in the large basis ---
count, first_exponent, ratio, dropped = 38, 400.0, 2, 4
exponents = [mp.mpf(first_exponent * BOHR**2) * ratio**k for k in range(count)]
basis = momentum_basis(exponents, Z)
terms, w1, w2 = dkh_terms(*basis)
exact = c**2 * (math.sqrt(1 - (Z / c) ** 2) - 1)
matrix_dirac = np.linalg.eigvalsh(dirac_matrix(*basis))[count]
states = [ground(sum(terms[:n + 1])) for n in range(1, 5)]
dkh = np.array([state[0] for state in states])
deviation = dkh - exact

# --- power series with two parametrizations of the unitary matrices ---
exp_coefficients = [1 / math.factorial(j) for j in range(7)]
cayley_coefficients = [1.0] + [2.0 ** (1 - j) for j in range(1, 7)]
exp_terms = dkh_series(*basis, exp_coefficients)
cayley_terms = dkh_series(*basis, cayley_coefficients)
for k in range(1, 5):
    size = np.linalg.norm(terms[k])
    assert np.linalg.norm(terms[k] - cayley_terms[k]) < 1e-8 * size
    assert np.linalg.norm(terms[k] - exp_terms[k]) < 1e-8 * size
fifth_difference = (np.linalg.norm(exp_terms[5] - cayley_terms[5])
                    / np.linalg.norm(exp_terms[5]))
assert fifth_difference > 1e-6
dkh5_exp = ground(sum(exp_terms[:6]))[0]
dkh5_cayley = ground(sum(cayley_terms[:6]))[0]
dkh6_exp = ground(sum(exp_terms[:7]))[0]

# --- variational bounds on each change of energy ---
bounds = []
for n in range(1, 4):
    old, new = states[n - 1][1], states[n][1]
    low = new @ terms[n + 1] @ new
    high = old @ terms[n + 1] @ old
    step = dkh[n] - dkh[n - 1]
    # slack covers roundoff from matrix elements near 1e9 hartree
    assert low - 1e-4 <= step <= high + 1e-4
    assert low * high > 0
    bounds.append((low, step, high))

# --- basis sensitivity ---
shorter = momentum_basis(exponents[:-dropped], Z)
short_terms, _, _ = dkh_terms(*shorter)
short_dkh = np.array([ground(sum(short_terms[:n + 1]))[0]
                      for n in range(1, 5)])
assert np.all(np.abs(short_dkh - dkh) < 0.1 * np.abs(deviation))
assert abs(matrix_dirac - exact) < 0.05 * abs(deviation[3])

# --- alternation and shrinking deviation ---
assert deviation[0] < 0 < deviation[1]
assert deviation[2] < 0 < deviation[3]
assert np.all(np.diff(np.abs(deviation)) < 0)

print(f"nuclear charge Z = {Z}")
print(f"speed of light c = {c:.6f} atomic units")
print(f"Z/c = {Z / c:.6f}")
print(f"sqrt(1-(Z/c)^2) = {math.sqrt(1 - (Z / c)**2):.6f}")
print(f"rest energy = {c**2 * HARTREE:.2f} eV")
print(f"hartree = {HARTREE:.6f} eV")
print(f"number of Gaussians = {count}, exponent ratio = {ratio}")
print(f"smallest exponent = {first_exponent:.1f} angstrom^-2")
print(f"largest exponent = {float(exponents[-1]) / BOHR**2:.4e} angstrom^-2")
print(f"Dirac, closed formula = {exact * HARTREE:.2f} eV")
print(f"Dirac, closed formula = {exact:.4f} hartree")
print(f"Dirac, matrix = {matrix_dirac * HARTREE:.2f} eV")
print(f"matrix minus formula = {(matrix_dirac - exact) * HARTREE:.4f} eV")
for n in range(4):
    print(f"DKH{n + 1} = {dkh[n] * HARTREE:.2f} eV = {dkh[n]:.4f} hartree")
for n in range(4):
    print(f"DKH{n + 1} minus Dirac formula = {deviation[n] * HARTREE:+.2f} eV")
for n in range(3):
    print(f"|deviation {n + 2}| / |deviation {n + 1}| = "
          f"{abs(deviation[n + 1] / deviation[n]):.4f}")
for n, (low, step, high) in enumerate(bounds, 1):
    print(f"step {n}->{n + 1}: lower bound, step, upper bound = "
          f"{low * HARTREE:.2f}, {step * HARTREE:.2f}, "
          f"{high * HARTREE:.2f} eV")
print(f"largest singular value of w1 = {np.linalg.norm(w1, 2):.4f}")
print(f"largest singular value of w2 = {np.linalg.norm(w2, 2):.4f}")
for n, slope in enumerate(slopes, 1):
    print(f"error exponent in potential strength, DKH{n} = {slope:.3f}")
print(f"steepest Gaussians dropped in basis test = {dropped}")
for n in range(4):
    print(f"DKH{n + 1} shift in basis test = "
          f"{(short_dkh[n] - dkh[n]) * HARTREE:+.4f} eV")
print(f"relative difference of fifth-order terms = {fifth_difference:.2e}")
print(f"DKH5 minus Dirac, exponential = {(dkh5_exp - exact) * HARTREE:+.3f} eV")
print(f"DKH5 minus Dirac, Cayley = {(dkh5_cayley - exact) * HARTREE:+.3f} eV")
print(f"DKH6 minus Dirac, exponential = {(dkh6_exp - exact) * HARTREE:+.3f} eV")
print("no test failed")
```

Running it gives:

```
nuclear charge Z = 80
speed of light c = 137.035999 atomic units
Z/c = 0.583788
sqrt(1-(Z/c)^2) = 0.811906
rest energy = 510998.95 eV
hartree = 27.211386 eV
number of Gaussians = 38, exponent ratio = 2
smallest exponent = 400.0 angstrom^-2
largest exponent = 5.4976e+13 angstrom^-2
Dirac, closed formula = -96115.84 eV
Dirac, closed formula = -3532.1921 hartree
Dirac, matrix = -96115.84 eV
matrix minus formula = 0.0004 eV
DKH1 = -100313.38 eV = -3686.4486 hartree
DKH2 = -95874.55 eV = -3523.3248 hartree
DKH3 = -96141.08 eV = -3533.1196 hartree
DKH4 = -96102.69 eV = -3531.7086 hartree
DKH1 minus Dirac formula = -4197.53 eV
DKH2 minus Dirac formula = +241.29 eV
DKH3 minus Dirac formula = -25.24 eV
DKH4 minus Dirac formula = +13.16 eV
|deviation 2| / |deviation 1| = 0.0575
|deviation 3| / |deviation 2| = 0.1046
|deviation 4| / |deviation 3| = 0.5213
step 1->2: lower bound, step, upper bound = 4157.62, 4438.82, 4739.37 eV
step 2->3: lower bound, step, upper bound = -267.41, -266.53, -265.64 eV
step 3->4: lower bound, step, upper bound = 38.33, 38.40, 38.46 eV
largest singular value of w1 = 0.1080
largest singular value of w2 = 0.0128
error exponent in potential strength, DKH1 = 1.994
error exponent in potential strength, DKH2 = 2.993
error exponent in potential strength, DKH3 = 4.008
error exponent in potential strength, DKH4 = 5.002
steepest Gaussians dropped in basis test = 4
DKH1 shift in basis test = +0.0221 eV
DKH2 shift in basis test = -0.0000 eV
DKH3 shift in basis test = +0.0009 eV
DKH4 shift in basis test = +0.0010 eV
relative difference of fifth-order terms = 6.61e-02
DKH5 minus Dirac, exponential = -7.361 eV
DKH5 minus Dirac, Cayley = -7.488 eV
DKH6 minus Dirac, exponential = +2.474 eV
no test failed
```
